# Why Small Grains Can Reverse a Polymorph Ranking: A Bond-Cutting Model: test program

```python
"""
Why a polymorph ranking can change in small grains: a bond-cutting model.

Result under test, for rhombohedral grains of n*n*n MO2 units:
    E(n) = -U*n**3 + K*n**2,     n_cross = (K_L - K_H)/(U_L - U_H)
L = phase with larger bulk cohesion, H = competing phase.
Fluorite topology: p = strength of the two bonds per unit along [111],
c = strength of the six other bonds; U = 2p + 6c is the cohesion per unit,
K = 6c is the part of it that crosses cell faces. Energies are in eV.
a = cubic lattice parameter in nm, s = area of one {111} surface cell,
v = volume per unit. Grain energies are found independently by placing
atoms and counting the nearest-neighbour bonds that are present.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.spatial import ConvexHull, HalfspaceIntersection

# Integer coordinates are in units of a/4.
PRIMITIVE = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
DIRECTIONS = np.array(list(product((-1, 1), repeat=3)))
AXIAL = np.abs(DIRECTIONS.sum(axis=1)) == 3


def position_key(points):
    shifted = points + 1000
    return (shifted[:, 0] * 4000 + shifted[:, 1]) * 4000 + shifted[:, 2]


@lru_cache(maxsize=None)
def bond_counts(n1, n2, n3):
    """Count axial and other bonds from explicit atom positions."""
    cells = np.indices((n1, n2, n3)).reshape(3, -1).T
    metal = cells @ PRIMITIVE
    oxygen = position_key(np.vstack((metal + 1, metal - 1)))
    counts = np.array([np.isin(position_key(metal + d), oxygen).sum()
                       for d in DIRECTIONS])
    return int(counts[AXIAL].sum()), int(counts[~AXIAL].sum())


def counted_energy(phase, n1, n2, n3):
    p, c = phase
    axial, other = bond_counts(n1, n2, n3)
    return -p * axial - c * other


def cohesion(phase):
    return 2 * phase[0] + 6 * phase[1]


def crossing(phase):
    return 6 * phase[1]


a = 0.51
L = (2.5125, 2.5125)
H = (2.95, 2.35)
UL, UH, KL, KH = cohesion(L), cohesion(H), crossing(L), crossing(H)
dU, dK = UL - UH, KL - KH
n_cross = dK / dU
s = np.sqrt(3) * a**2 / 4
v = a**3 / 4
to_J_m2 = elementary_charge / 1e-18
gamma_L, gamma_H = L[1] / s, H[1] / s

# Cell geometry from the lattice vectors.
vectors = PRIMITIVE * a / 4
assert np.isclose(abs(np.linalg.det(vectors)), v)
for i, j in ((0, 1), (1, 2), (2, 0)):
    assert np.isclose(np.linalg.norm(np.cross(vectors[i], vectors[j])), s)
assert np.allclose(np.linalg.norm(vectors, axis=1), a / np.sqrt(2))

# Grain law and ranking from explicit bond counts.
for n in range(1, 21):
    energies = []
    for phase in (L, H):
        energy = counted_energy(phase, n, n, n)
        law = -cohesion(phase) * n**3 + crossing(phase) * n**2
        assert np.isclose(energy, law, rtol=1e-11, atol=1e-8)
        energies.append(energy)
    assert (energies[1] < energies[0]) == (n < n_cross)

# Facet energy from separating one block into two equal blocks.
for phase, gamma in ((L, gamma_L), (H, gamma_H)):
    cleavage = (2 * counted_energy(phase, 5, 5, 4)
                - counted_energy(phase, 5, 5, 8))
    assert np.isclose(cleavage / (2 * 25 * s), gamma)

# Equivalent lever formula and continuum length against the counted crossing.
fL, fH = KL / UL, KH / UH
lever = UH / dU
n_lever = fL + lever * (fL - fH)
edge_cross = 3 * np.sqrt(6) * (gamma_L - gamma_H) / (dU / v)


def counted_difference(n):
    return counted_energy(H, n, n, n) - counted_energy(L, n, n, n)


# Difference per surface cell is linear in n; locate its zero from two grains.
y9, y10 = counted_difference(9) / 9**2, counted_difference(10) / 10**2
n_counted = 9 - y9 / (y10 - y9)
assert np.isclose(n_counted, n_lever, rtol=1e-8)
assert np.isclose(n_counted * a / np.sqrt(2), edge_cross, rtol=1e-8)

# Controls: equal cut fraction, then stronger crossing bonds in competitor.
uniform_H = (2.50, 2.50)
reversed_H = (2.05, 2.65)
for control in (uniform_H, reversed_H):
    assert np.isclose(cohesion(control), UH)
    for n in range(1, 21):
        assert counted_energy(control, n, n, n) > counted_energy(L, n, n, n)
n_uniform = (KL - crossing(uniform_H)) / dU
n_reversed = (KL - crossing(reversed_H)) / dU


# Mixed differences remove side facets and give a laterally infinite slab.
# Its two faces cut c bonds; a slab bounded by (111) would cut p bonds instead.
def slab_energy(phase, layers):
    return (counted_energy(phase, 6, 6, layers)
            - counted_energy(phase, 6, 5, layers)
            - counted_energy(phase, 5, 6, layers)
            + counted_energy(phase, 5, 5, layers))


for layers in range(1, 9):
    for phase in (L, H):
        assert np.isclose(slab_energy(phase, layers),
                          -cohesion(phase) * layers + 2 * phase[1])
    assert ((slab_energy(H, layers) < slab_energy(L, layers))
            == (layers < n_cross / 3))

# Free-shape comparison from facet terms alone. Edge and corner costs are
# left out, so n_free does not give the crossover size of finite clusters.
# The fourth normal is perpendicular to (111).
NORMALS = np.array([[-1, 1, 1], [1, -1, 1],
                    [1, 1, -1], [1, 1, 1]]) / np.sqrt(3)


def polyhedron(distances):
    """Volume and exposed area of each of the four facet families."""
    planes = np.vstack((np.column_stack((NORMALS, -distances)),
                        np.column_stack((-NORMALS, -distances))))
    points = HalfspaceIntersection(planes, np.zeros(3)).intersections
    points = np.unique(np.round(points, 10), axis=0)
    hull = ConvexHull(points)
    areas = np.zeros(4)
    for simplex, equation in zip(hull.simplices, hull.equations):
        q = points[simplex]
        area = np.linalg.norm(np.cross(q[1] - q[0], q[2] - q[0])) / 2
        areas[np.argmax(np.abs(NORMALS @ equation[:3]))] += area
    return hull.volume, areas


def shape_cost(phase, distances):
    """Facet cost of one unit volume v, in eV."""
    p, c = phase
    volume, areas = polyhedron(np.asarray(distances, dtype=float))
    strengths = np.array([c, c, c, p])
    return strengths @ areas / s * (v / volume)**(2 / 3)


def best_cost(phase):
    p, c = phase
    volume = 6 * np.sqrt(3) * c**3 - np.sqrt(3) / 4 * (3 * c - p)**3
    return 3 * volume**(1 / 3) * v**(2 / 3) / s


rng = np.random.default_rng(4)
for phase in (L, H):
    p, c = phase
    best = best_cost(phase)
    assert np.isclose(shape_cost(phase, [c, c, c, p]), best, rtol=1e-7)
    assert np.isclose(shape_cost(phase, [1, 1, 1, 10]),
                      crossing(phase), rtol=1e-7)
    for _ in range(60):
        trial = np.array([c, c, c, p]) * rng.uniform(0.6, 1.6, 4)
        assert shape_cost(phase, trial) >= best * (1 - 1e-7)
BL, BH = best_cost(L), best_cost(H)
n_free = (BL - BH) / dU
assert 0 < n_free < n_cross

print(f"lattice parameter a: {a:.2f} nm")
print(f"surface-cell area s: {s:.5f} nm^2")
print(f"volume per unit v: {v:.5f} nm^3")
for name, phase, gamma, fraction in (
        ("L", L, gamma_L, fL), ("H", H, gamma_H, fH)):
    print(f"{name} axial bond p: {phase[0]:.4f} eV")
    print(f"{name} other bond c: {phase[1]:.4f} eV")
    print(f"{name} cohesion U: {cohesion(phase):.3f} eV per unit")
    print(f"{name} crossing part K: {crossing(phase):.3f} eV per unit")
    print(f"{name} cut fraction f: {fraction:.4f}")
    print(f"{name} facet energy: {gamma * to_J_m2:.3f} J/m^2")
print(f"cohesion difference L-H: {dU:.3f} eV per unit")
print(f"relative cohesion difference: {100 * dU / UL:.2f} % of L")
print(f"crossing-energy difference L-H: {dK:.3f} eV")
print(f"facet-energy difference: {(gamma_L-gamma_H)*to_J_m2:.3f} J/m^2")
print(f"relative facet difference: {100*(1-gamma_H/gamma_L):.2f} % of L")
print(f"lever U_H/dU: {lever:.1f}")
print(f"cut-fraction difference L-H: {fL - fH:.4f}")
print(f"grain crossover n*: {n_cross:.3f} cells per edge")
print(f"grain crossover edge: {edge_cross:.3f} nm")
print(f"units at crossover (continuous): {n_cross**3:.0f}")
print("n, edge nm, bulk term, facet term, H-L (eV per unit):")
for n in (5, 9, 10, 20):
    difference = counted_difference(n) / n**3
    print(f"{n:2d}, {n*a/np.sqrt(2):.3f}, {dU:+.4f}, "
          f"{-dK/n:+.4f}, {difference:+.4f}")
print(f"uniform control bond: {uniform_H[0]:.2f} eV")
print(f"uniform control n*: {n_uniform:.3f} (no grain crossover)")
print(f"reversed control p, c: {reversed_H[0]:.2f}, {reversed_H[1]:.2f} eV")
print(f"reversed control n*: {n_reversed:.3f} (no grain crossover)")
print(f"slab crossover: {n_cross / 3:.3f} layers")
print(f"slab crossover thickness: {n_cross / 3 * a / np.sqrt(3):.3f} nm")
print(f"half cut cost recovered, n*: {n_cross / 2:.3f} cells per edge")
print(f"best-shape facet cost, L: {BL:.3f} eV times N^(2/3)")
print(f"best-shape facet cost, H: {BH:.3f} eV times N^(2/3)")
print(f"facet-only free-shape balance, N^(1/3): {n_free:.3f}")
print(f"facet-only balance N (no edge or corner costs): {n_free**3:.1f} units")
print("tests ok")
```

Running it gives:

```
lattice parameter a: 0.51 nm
surface-cell area s: 0.11263 nm^2
volume per unit v: 0.03316 nm^3
L axial bond p: 2.5125 eV
L other bond c: 2.5125 eV
L cohesion U: 20.100 eV per unit
L crossing part K: 15.075 eV per unit
L cut fraction f: 0.7500
L facet energy: 3.574 J/m^2
H axial bond p: 2.9500 eV
H other bond c: 2.3500 eV
H cohesion U: 20.000 eV per unit
H crossing part K: 14.100 eV per unit
H cut fraction f: 0.7050
H facet energy: 3.343 J/m^2
cohesion difference L-H: 0.100 eV per unit
relative cohesion difference: 0.50 % of L
crossing-energy difference L-H: 0.975 eV
facet-energy difference: 0.231 J/m^2
relative facet difference: 6.47 % of L
lever U_H/dU: 200.0
cut-fraction difference L-H: 0.0450
grain crossover n*: 9.750 cells per edge
grain crossover edge: 3.516 nm
units at crossover (continuous): 927
n, edge nm, bulk term, facet term, H-L (eV per unit):
 5, 1.803, +0.1000, -0.1950, -0.0950
 9, 3.246, +0.1000, -0.1083, -0.0083
10, 3.606, +0.1000, -0.0975, +0.0025
20, 7.212, +0.1000, -0.0487, +0.0512
uniform control bond: 2.50 eV
uniform control n*: 0.750 (no grain crossover)
reversed control p, c: 2.05, 2.65 eV
reversed control n*: -8.250 (no grain crossover)
slab crossover: 3.250 layers
slab crossover thickness: 0.957 nm
half cut cost recovered, n*: 4.875 cells per edge
best-shape facet cost, L: 13.169 eV times N^(2/3)
best-shape facet cost, H: 12.972 eV times N^(2/3)
facet-only free-shape balance, N^(1/3): 1.970
facet-only balance N (no edge or corner costs): 7.6 units
tests ok
```
